# Mean Straight Path Between Spherical Pores and Its Use in Heat Conduction: verification in Python

```python
"""Mean straight path through a solid between non-overlapping spherical pores.

Result under test: L = 4 a (1-p) / (3 p)
  a : pore radius,  p : porosity (volume fraction of pores)
  L : mean length of the solid pieces cut from isotropic uniform lines
Also tested: what changes for unequal or overlapping pores, the distance from
a random interior point, and the dilute transport law
  1/l = 1/bulk_path + (1-g)/L,   g = mean cosine of deflection at a pore.
Simulations use the pore radius as unit of length; the example uses nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20417)


def mean_chord(radius, porosity):
    return 4 * radius * (1 - porosity) / (3 * porosity)


def isotropic(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


class Medium:
    """Periodic cubic box with spherical pores."""

    def __init__(self, centres, radii, box):
        self.centres, self.radii, self.box = centres, radii, box
        # longest segment for which nearest images catch every pore met
        self.reach = 0.999 * (box - 2 * radii.max())

    def geometry(self, start, u):
        """Position of closest approach and squared half chord, per pore."""
        mid = start + 0.5 * self.reach * u
        along, square = 0.0, 0.0
        for k in range(3):
            d = self.centres[:, k] - mid[:, k, None]
            d -= self.box * np.rint(d / self.box)
            along = along + d * u[:, k, None]
            square = square + d * d
        half_sq = self.radii**2 - square + along**2
        return along + 0.5 * self.reach, half_sq

    def flight(self, x, u, limit=None):
        """Distance to the next pore (or to limit) and pore index (or -1)."""
        if limit is None:
            limit = np.full(len(x), np.inf)
        dist = np.zeros(len(x))
        pore = np.full(len(x), -1)
        act = np.arange(len(x))
        while act.size:
            start = x[act] + u[act] * dist[act, None]
            t, half_sq = self.geometry(start, u[act])
            t = t - np.sqrt(np.maximum(half_sq, 0))
            good = (half_sq > 0) & (t > 1e-9) & (t <= self.reach)
            t = np.where(good, t, np.inf)
            j = np.argmin(t, axis=1)
            first = t[np.arange(len(act)), j]
            found = np.isfinite(first)
            new = dist[act] + np.where(found, first, self.reach)
            over = new >= limit[act]
            dist[act] = np.minimum(new, limit[act])
            pore[act] = np.where(found & ~over, j, -1)
            act = act[~found & ~over]
        return dist, pore

    def solid_points(self, count):
        kept, total = [], 0
        while total < count:
            x = rng.uniform(0, self.box, (count, 3))
            square = 0.0
            for k in range(3):
                d = self.centres[:, k] - x[:, k, None]
                d -= self.box * np.rint(d / self.box)
                square = square + d * d
            x = x[np.all(square > self.radii**2, axis=1)]
            kept.append(x)
            total += len(x)
        return np.concatenate(kept)[:count]


def box_for(radii, porosity):
    return (4 * np.pi / 3 * np.sum(radii**3) / porosity) ** (1 / 3)


def random_packing(radii, porosity):
    """Insert pores one by one at random, refusing every overlap."""
    radii = np.sort(radii)[::-1]
    box = box_for(radii, porosity)
    centres = np.empty((len(radii), 3))
    for i, r in enumerate(radii):
        while True:
            c = rng.uniform(0, box, 3)
            d = centres[:i] - c
            d -= box * np.rint(d / box)
            if np.all(np.sum(d * d, axis=1) > (radii[:i] + r) ** 2):
                centres[i] = c
                break
    return Medium(centres, radii, box)


def reflect(u, normal, diffuse):
    if diffuse:
        v = normal + isotropic(len(u))
        return v / np.linalg.norm(v, axis=1)[:, None]
    return u - 2 * np.sum(u * normal, axis=1)[:, None] * normal


def surface_chords(medium, count, batch=2000):
    """Complete solid pieces, launched from pore walls with the cosine law."""
    weight = medium.radii**2 / np.sum(medium.radii**2)
    out = []
    for _ in range(count // batch):
        i = rng.choice(len(weight), batch, p=weight)
        normal = isotropic(batch)
        x = medium.centres[i] + medium.radii[i, None] * normal
        out.append(medium.flight(x, reflect(normal, normal, True))[0])
    return np.concatenate(out)


def transport_path(medium, bulk_path, diffuse, total, walkers, batch=2000):
    """Transport free path from mean square displacement, relative error."""
    squares = []
    for _ in range(walkers // batch):
        x0 = medium.solid_points(batch)
        x, u = x0.copy(), isotropic(batch)
        left = np.full(batch, float(total))
        act = np.arange(batch)
        while act.size:
            cap = np.minimum(left[act], rng.exponential(bulk_path, len(act)))
            d, pore = medium.flight(x[act], u[act], cap)
            x[act] += d[:, None] * u[act]
            left[act] -= d
            wall = pore >= 0
            free = act[~wall]
            u[free] = isotropic(len(free))
            w, j = act[wall], pore[wall]
            normal = x[w] - medium.centres[j]
            normal -= medium.box * np.rint(normal / medium.box)
            normal /= np.linalg.norm(normal, axis=1)[:, None]
            u[w] = reflect(u[w], normal, diffuse)
            act = act[left[act] > 1e-9]
        squares.append(np.sum((x - x0) ** 2, axis=1))
    r2 = np.concatenate(squares)
    msd = r2.mean()
    # persistent walk at long times: msd = 2 l (total - l)
    path = 0.5 * (total - np.sqrt(total**2 - 2 * msd))
    return path, r2.std() / np.sqrt(len(r2)) / msd


def close(value, target, tolerance):
    assert abs(value / target - 1) < tolerance, (value, target, tolerance)


# ---------- mean chord in explicit packings (sampling error below 1 %) -------
p = 0.20
ones = np.ones(125)
packing = random_packing(ones, p)
chords = surface_chords(packing, 40000)
close(chords.mean(), mean_chord(1, p), 0.03)
print("Lengths in units of the pore radius a:")
print(f"p=0.20 random: traced L {chords.mean():.3f}, "
      f"formula {mean_chord(1, p):.3f}")
for q in (0.10, 0.30):
    traced = surface_chords(random_packing(ones, q), 20000).mean()
    close(traced, mean_chord(1, q), 0.03)
    print(f"p={q:.2f} random: traced L {traced:.3f}, "
          f"formula {mean_chord(1, q):.3f}")

grid = np.arange(4)
cubic_box = box_for(np.ones(64), p)
sites = np.array(np.meshgrid(grid, grid, grid)).reshape(3, -1).T
cubic = Medium(sites * cubic_box / 4.0, np.ones(64), cubic_box)
cubic_chords = surface_chords(cubic, 40000)
close(cubic_chords.mean(), mean_chord(1, p), 0.04)  # long tail, more noise
tail_random = np.mean(chords > 5 * mean_chord(1, p))
tail_cubic = np.mean(cubic_chords > 5 * mean_chord(1, p))
assert tail_cubic > tail_random
print(f"p=0.20 cubic lattice: traced L {cubic_chords.mean():.3f}")
print(f"share of pieces longer than 5L: random {100*tail_random:.2f} %, "
      f"cubic {100*tail_cubic:.2f} %")

# ---------- the two line averages, for fixed directions in the lattice -------
for name, direction in (("axis", (1, 0, 0)), ("oblique", (1, 0.37, 0.61))):
    u = np.tile(np.array(direction) / np.linalg.norm(direction), (40000, 1))
    x = rng.uniform(0, cubic_box, (40000, 3))
    t, half_sq = cubic.geometry(x, u)
    half = np.sqrt(np.maximum(half_sq, 0))
    enter = (half_sq > 0) & (t - half > 0) & (t - half <= cubic.reach)
    inside = np.clip(t + half, 0, cubic.reach) - np.clip(t - half, 0,
                                                         cubic.reach)
    rate = enter.sum() / (len(x) * cubic.reach)
    solid = 1 - inside.sum() / (len(x) * cubic.reach)
    close(rate, 3 * p / 4, 0.03)
    close(solid, 1 - p, 0.02)
    print(f"{name} lines: pores met per a {rate:.4f} "
          f"(formula {3*p/4:.4f}), solid share {solid:.4f}")
    if name == "axis":
        spacing = cubic_box / 4
        yz = (x[:, 1:] + spacing / 2) % spacing - spacing / 2
        missed = np.mean(np.sum(yz**2, axis=1) > 1)
        close(missed, 1 - np.pi / spacing**2, 0.03)
        print(f"axis lines that never meet a pore: {100*missed:.1f} %")

# ---------- unequal pores and overlapping pores -----------------------------
two_sizes = np.repeat([0.75, 1.25], 63)
radius_eff = np.mean(two_sizes**3) / np.mean(two_sizes**2)
traced_two = surface_chords(random_packing(two_sizes, p), 40000).mean()
close(traced_two, mean_chord(radius_eff, p), 0.03)
print(f"radii 0.75 and 1.25: <a^3>/<a^2> {radius_eff:.4f}, "
      f"traced L {traced_two:.3f}, formula {mean_chord(radius_eff, p):.3f}")

eta = -np.log(1 - p)          # summed pore volume per volume, with overlaps
number = 400000
line_length = number / (3 * eta / 4)
centre = rng.uniform(0, line_length, number)
half = np.sqrt(rng.uniform(0, 1, number))
order = np.argsort(centre - half)
begin, end = (centre - half)[order], (centre + half)[order]
gaps = begin[1:] - np.maximum.accumulate(end)[:-1]
gaps = gaps[gaps > 0]
overlap_L = 4 / (3 * eta)
close(gaps.mean(), overlap_L, 0.02)
close(gaps.sum() / line_length, 1 - p, 0.01)
print(f"overlapping pores, p=0.20: sampled L {gaps.mean():.3f}, "
      f"formula {overlap_L:.3f}")

# ---------- distance from a random interior point ---------------------------
m1 = quad(lambda s: 2*np.cos(s) * np.sin(2*s), 0, np.pi/2)[0]
m2 = quad(lambda s: (2*np.cos(s))**2 * np.sin(2*s), 0, np.pi/2)[0]
x = isotropic(200000) * rng.uniform(0, 1, 200000)[:, None] ** (1 / 3)
xu = np.sum(x * isotropic(200000), axis=1)
sphere_forward = np.mean(-xu + np.sqrt(xu**2 + 1 - np.sum(x*x, axis=1)))
close(sphere_forward, m2 / (2 * m1), 0.01)
print(f"inside one sphere: mean chord {m1:.4f}, from interior point "
      f"{sphere_forward:.4f}, <l^2>/(2<l>) {m2/(2*m1):.4f}")
forward = np.mean([packing.flight(packing.solid_points(2000),
                                  isotropic(2000))[0].mean()
                   for _ in range(20)])
from_moments = np.mean(chords**2) / (2 * chords.mean())
close(forward, from_moments, 0.06)  # second moment is noisier than the mean
print(f"solid, p=0.20: from interior point {forward:.3f}, "
      f"<l^2>/(2<l>) {from_moments:.3f}")

# ---------- deflection at a pore and the dilute transport law ---------------
normal = isotropic(400000)
incoming = np.tile([0.0, 0.0, 1.0], (400000, 1))
flux = np.maximum(-normal[:, 2], 0)       # uniform illumination of the sphere
cosine = {}
for diffuse, expected in ((False, 0.0), (True, -4 / 9)):
    outgoing = reflect(incoming, normal, diffuse)
    cosine[diffuse] = np.sum(flux * outgoing[:, 2]) / flux.sum()
    assert abs(cosine[diffuse] - expected) < 0.01
print(f"mean deflection cosine: specular {cosine[False]:.4f}, "
      f"diffuse {cosine[True]:.4f} (-4/9 = {-4/9:.4f})")
g_diffuse = -4 / 9


def dilute_path(bulk_path, chord, g):
    return 1 / (1 / bulk_path + (1 - g) / chord)


p_dilute = 0.03
L_dilute = mean_chord(1, p_dilute)
law = dilute_path(L_dilute, L_dilute, g_diffuse)
sim, err = transport_path(random_packing(ones, p_dilute), L_dilute, True,
                          500, 8000)
close(sim, law, 0.05)  # about 1 % noise plus corrections of order p
print(f"dilute p=0.03, bulk path = L = {L_dilute:.2f}: traced l {sim:.2f} "
      f"(+-{100*err:.1f} %), law {law:.2f}")

# ---------- worked example: nanoporous InP, rough typical inputs ------------
a_nm, T = 20.0, 300.0
kappa_bulk, speed, lattice_nm = 70.0, 3000.0, 0.59
capacity = 12 * const.k / (lattice_nm * 1e-9) ** 3   # 4 cells, 3 branches
bulk_nm = 3 * kappa_bulk / (capacity * speed) * 1e9
L_nm = mean_chord(a_nm, p)
print("Example, nanoporous InP (rough inputs):")
print(f"a = {a_nm:.0f} nm, p = {p:.2f}, T = {T:.0f} K, "
      f"lattice constant {lattice_nm:.2f} nm")
print(f"bulk conductivity {kappa_bulk:.0f} W/(m K), speed {speed:.0f} m/s")
print(f"acoustic heat capacity {capacity/1e6:.3f} MJ/(m^3 K)")
print(f"grey bulk free path {bulk_nm:.1f} nm")
print(f"mean chord L = {L_nm:.1f} nm = {L_nm*10:.0f} angstrom")


def conductivity(path_nm):
    return (1 - p) * kappa_bulk * path_nm / bulk_nm


print(f"porosity factor alone: {conductivity(bulk_nm):.1f} W/(m K)")
traced_kappa = {}
for diffuse, g, name in ((False, 0.0, "specular"),
                         (True, g_diffuse, "diffuse")):
    law_nm = dilute_path(bulk_nm, L_nm, g)
    sim, err = transport_path(packing, bulk_nm / a_nm, diffuse, 60, 8000)
    traced_kappa[diffuse] = conductivity(sim * a_nm)
    # the law is only dilute; at this porosity it must hold roughly
    close(sim * a_nm, law_nm, 0.20)
    print(f"{name}: law l {law_nm:.1f} nm, kappa {conductivity(law_nm):.1f} "
          f"W/(m K)")
    print(f"{name}: traced l {sim*a_nm:.1f} nm, kappa "
          f"{traced_kappa[diffuse]:.1f} W/(m K) (+-{100*err:.1f} %), "
          f"traced/law {sim*a_nm/law_nm:.3f}")
assert traced_kappa[True] < traced_kappa[False]

larger = random_packing(np.ones(216), p)
sim_large, err_large = transport_path(larger, bulk_nm / a_nm, True, 90, 6000)
shift = conductivity(sim_large * a_nm) / traced_kappa[True] - 1
assert abs(shift) < 0.06  # two independent errors of about 1 %, two packings
print(f"diffuse, 216 pores and 1.5x longer paths: shift {100*shift:+.1f} % "
      f"(+-{100*err_large:.1f} %)")

print("Neglected effects:")
print(f"radii 15 and 25 nm in equal number: L {L_nm*radius_eff:.1f} nm "
      f"({100*(radius_eff-1):+.1f} %)")
print(f"freely overlapping pores: L {overlap_L*a_nm:.1f} nm "
      f"({100*(overlap_L*a_nm/L_nm-1):+.1f} %)")

# bulk conductivity spread evenly in ln(free path) over two decades, with the
# same heat-capacity-weighted mean free path as the grey model
ratio = 100.0
low = bulk_nm * (1 - 1 / ratio) / np.log(ratio)
high = ratio * low
span = np.log(ratio)
inverse = quad(lambda s: np.exp(-s), np.log(low), np.log(high))[0] / span
close(1 / inverse, bulk_nm, 1e-6)
wall_nm = L_nm / (1 - g_diffuse)
spectral = quad(lambda s: 1 / (1 + np.exp(s) / wall_nm),
                np.log(low), np.log(high))[0] / span
grey = dilute_path(bulk_nm, L_nm, g_diffuse) / bulk_nm
assert spectral < grey
print(f"free paths spread from {low:.1f} to {high:.0f} nm: kappa "
      f"{(1-p)*kappa_bulk*spectral:.1f} W/(m K) "
      f"({100*(spectral/grey-1):+.1f} % against the grey diffuse law)")

wavelength_nm = const.h * speed / (const.k * T) * 1e9
print(f"thermal wavelength hv/(kT) {wavelength_nm:.2f} nm, "
      f"over pore radius {wavelength_nm/a_nm:.3f}")
radiative = 4 * const.Stefan_Boltzmann * T**3 * 2 * a_nm * 1e-9
print(f"far-field black radiation across a pore: {radiative:.1e} W/(m K)")
print(f"near-field enhancement needed to equal kappa: "
      f"{traced_kappa[True]/radiative:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Lengths in units of the pore radius a:
p=0.20 random: traced L 5.319, formula 5.333
p=0.10 random: traced L 12.064, formula 12.000
p=0.30 random: traced L 3.156, formula 3.111
p=0.20 cubic lattice: traced L 5.299
share of pieces longer than 5L: random 0.48 %, cubic 0.86 %
axis lines: pores met per a 0.1499 (formula 0.1500), solid share 0.7997
axis lines that never meet a pore: 58.6 %
oblique lines: pores met per a 0.1500 (formula 0.1500), solid share 0.8002
radii 0.75 and 1.25: <a^3>/<a^2> 1.1176, traced L 5.962, formula 5.961
overlapping pores, p=0.20: sampled L 5.973, formula 5.975
inside one sphere: mean chord 1.3333, from interior point 0.7481, <l^2>/(2<l>) 0.7500
solid, p=0.20: from interior point 5.016, <l^2>/(2<l>) 4.974
mean deflection cosine: specular 0.0010, diffuse -0.4441 (-4/9 = -0.4444)
dilute p=0.03, bulk path = L = 43.11: traced l 17.09 (+-0.9 %), law 17.64
Example, nanoporous InP (rough inputs):
a = 20 nm, p = 0.20, T = 300 K, lattice constant 0.59 nm
bulk conductivity 70 W/(m K), speed 3000 m/s
acoustic heat capacity 0.807 MJ/(m^3 K)
grey bulk free path 86.8 nm
mean chord L = 106.7 nm = 1067 angstrom
porosity factor alone: 56.0 W/(m K)
specular: law l 47.8 nm, kappa 30.9 W/(m K)
specular: traced l 46.2 nm, kappa 29.8 W/(m K) (+-0.9 %), traced/law 0.965
diffuse: law l 39.9 nm, kappa 25.7 W/(m K)
diffuse: traced l 36.4 nm, kappa 23.5 W/(m K) (+-0.9 %), traced/law 0.912
diffuse, 216 pores and 1.5x longer paths: shift -2.4 % (+-1.1 %)
Neglected effects:
radii 15 and 25 nm in equal number: L 119.2 nm (+11.8 %)
freely overlapping pores: L 119.5 nm (+12.0 %)
free paths spread from 18.7 to 1865 nm: kappa 19.0 W/(m K) (-26.2 % against the grey diffuse law)
thermal wavelength hv/(kT) 0.48 nm, over pore radius 0.024
far-field black radiation across a pore: 2.4e-07 W/(m K)
near-field enhancement needed to equal kappa: 9.6e+07
ALL CHECKS PASSED
```
